# Continued-fraction X-ray absorption cross section for ultrasoft pseudopotentials: test program

```python
# Result under test (Rydberg units): for H psi = E S psi, S = 1 + sum |p>q<p| > 0,
#   sigma(E) = -4 pi alpha hw g Im[G(z) - G_occ(z)],  z = E + i gamma,  hw = E - E_1s,
#   G(z) = <phi|S^-1|phi> / (z - a0 - b1^2/(z - a1 - ...)),  phi = sum_n |p_n><ae_n|D|1s>,
# a_i, b_i from Lanczos on S^-1 H in the S product, started from S^-1 phi (t_i = S u_i);
# G_occ = contour integral of G around the occupied pole; g = 2 (spin).
# Model: screened Coulomb centre + repulsive shell, 1s -> p, lowest p level occupied.
# References: all-electron (AE) B-spline diagonalization, generalized diagonalization.
import math
import numpy as np
import sympy as sp
from numpy.polynomial.legendre import leggauss
from scipy.linalg import eigh
from scipy.interpolate import BSpline
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.constants import alpha, physical_constants as pc

Z, Zi, lam, V0, Rs, ws = 8.0, 1.0, 0.5, 1.0, 4.0, 0.6
L, rc, gam, N, Nbig, gspin = 200.0, 1.5, 0.1, 500, 1000, 2.0
RY_EV = pc['Rydberg constant times hc in eV'][0]
BOHR2_MB = pc['Bohr radius'][0]**2 / 1e-22
v_atom = lambda r: -2.0 / r * (Zi + (Z - Zi) * np.exp(-r / lam))
v_shell = lambda r: V0 * np.exp(-((r - Rs) / ws)**2)

def panels(edges, n):
    x, w = leggauss(n)
    e = np.asarray(edges, float)
    h = 0.5 * np.diff(e)[:, None]
    return (e[:-1, None] + h * (x + 1)).ravel(), (h * w).ravel()

xc, wc = leggauss(6)   # angular factor <Y10|cos theta|Y00>
ang = 2 * np.pi * np.sum(wc * np.sqrt(3 / (4 * np.pi)) * xc * xc / np.sqrt(4 * np.pi))

# ---------- all-electron reference ----------
bp, j = [0.0], 0
while bp[-1] < L:
    bp.append(bp[-1] + min(0.02 * 1.12**min(j, 40), 0.5)); j += 1
bp = np.array(bp) * (L / bp[-1]); bp[-1] = L
deg = 7
knots = np.r_[[0.0] * deg, bp, [L] * deg]
nb = len(knots) - deg - 1
spl = BSpline(knots, np.eye(nb), deg)
x, w = panels(bp, 10)
Bv, dB = spl(x)[:, 1:-1], spl.derivative()(x)[:, 1:-1]
ovl = Bv.T @ (w[:, None] * Bv)
h0 = dB.T @ (w[:, None] * dB) + Bv.T @ ((w * (v_atom(x) + v_shell(x)))[:, None] * Bv)
Es, Cs = eigh(h0, ovl)
Eae, Cp = eigh(h0 + Bv.T @ ((w * 2 / x**2)[:, None] * Bv), ovl)
E1s = Es[0]
c1s = Cs[:, 0] * np.sign(np.sum(w * (Bv @ Cs[:, 0])))
u1s = BSpline(knots, np.r_[0.0, c1s, 0.0], deg)
wae = (ang * (Cp.T @ (Bv.T @ (w * x * (Bv @ c1s)))))**2
trk = np.sum((Eae - E1s) * wae)
assert abs(trk - 1) < 1e-5            # Thomas-Reiche-Kuhn sum = hbar^2/2m

# ---------- ultrasoft data ----------
s = sp.symbols('s', positive=True)
vs = -2 / sp.sqrt(s) * (Zi + (Z - Zi) * sp.exp(-sp.sqrt(s) / lam))
tc = [float(sp.diff(vs, s, n).subs(s, rc**2)) / math.factorial(n) if n else float(vs.subs(s, rc**2))
      for n in range(3)]
v_in = lambda r: tc[0] + tc[1] * (r * r - rc**2) + tc[2] * (r * r - rc**2)**2
shape = lambda r: (1 - r * r / rc**2)**3
rin, win = panels([0, rc], 60)
rt, wt = panels([rc, 3.0], 30)
assert np.all(v_in(rin) >= v_atom(rin) - 1e-9)

def radial(pot, eps, slope, pts):     # u = r^2 g for l = 1
    r0 = 1e-4
    f = lambda r, y: [y[1], (pot(r) - eps) * y[0] - 4 * y[1] / r]
    return solve_ivp(f, (r0, pts[-1]), [1 + slope * r0, slope], method='DOP853',
                     t_eval=pts, rtol=1e-11, atol=1e-13).y

iref = [0, int(np.argmin(abs(Eae - 1.5)))]
eref = Eae[iref]
ae, ps, Cn, mn, tail = [], [], [], [], []
for eps in eref:
    pts = np.r_[rin, rc, rt]
    y = radial(lambda r: -2.0 / r * (Zi + (Z - Zi) * math.exp(-r / lam)), eps, -Z / 2, pts)
    y = y / np.sqrt(np.sum(win * (rin**2 * y[0, :60])**2))
    g, dg = y[0, 60], y[1, 60]
    def mismatch(C):
        yy = radial(lambda r: v_in(r) + C * shape(r), eps, 0.0, np.array([rc]))
        return yy[0, -1] * dg - yy[1, -1] * g
    hi, fhi = 0.0, mismatch(0.0)
    while True:
        lo = hi - 3.0; flo = mismatch(lo)
        if flo * fhi <= 0: break
        hi, fhi = lo, flo
        assert hi > -90
    C = brentq(mismatch, lo, hi, xtol=1e-12)
    yy = radial(lambda r: v_in(r) + C * shape(r), eps, 0.0, np.r_[rin, rc])
    sc = (g * yy[0, -1] + dg * yy[1, -1]) / (yy[0, -1]**2 + yy[1, -1]**2)
    assert np.sum(np.diff(np.sign(yy[0])) != 0) == np.sum(np.diff(np.sign(y[0, :61])) != 0)
    ae.append(rin**2 * y[0, :60]); ps.append(sc * rin**2 * yy[0, :60]); Cn.append(C)
    m_in = ang * np.sum(win * ae[-1] * rin * u1s(rin))
    m_out = ang * np.sum(wt * rt**3 * y[0, 61:] * u1s(rt))
    mn.append(m_in + m_out); tail.append(m_out / (m_in + m_out))
ae, ps, Cn, mn = map(np.array, (ae, ps, Cn, mn))

# orthonormal spherical Bessel basis, j1(k L) = 0
xz = (np.arange(1, Nbig + 1) + 0.5) * np.pi
xz = xz - 1 / xz
for _ in range(6):
    xz = xz - (np.sin(xz) - xz * np.cos(xz)) / (xz * np.sin(xz))
kn = xz / L
ro, wo = panels(np.linspace(rc, L, 200), 20)
rr, ww = np.r_[rin, ro], np.r_[win, wo]
kr = kn[:, None] * rr
F = (np.sqrt(2 / L) / abs(np.sin(xz)))[:, None] * (np.sin(kr) / kr - np.cos(kr))
assert abs((F[-40:] * ww) @ F[-40:].T - np.eye(40)).max() < 1e-7
vloc = np.r_[v_in(rin), v_atom(ro)] + v_shell(rr)
Hloc = (F * (ww * vloc)) @ F.T + np.diag(kn**2)

def build(idx, n):
    a_, p_ = ae[idx], ps[idx]
    chi = Cn[idx][:, None] * shape(rin) * p_
    B = (p_ * win) @ chi.T
    q = (a_ * win) @ a_.T - (p_ * win) @ p_.T
    D = B + q * eref[idx][None, :]
    asym = abs(D - D.T).max()
    assert asym < 1e-6                # Wronskian identity
    D = 0.5 * (D + D.T)
    beta = (F[:n, :60] * win) @ (np.linalg.inv(B).T @ chi).T
    return (Hloc[:n, :n] + beta @ D @ beta.T, np.eye(n) + beta @ q @ beta.T,
            beta @ mn[idx], beta, q, D, B)

Eg = np.linspace(0.3, 2.5, 45)
zg = Eg + 1j * gam
sig = lambda G: -4 * np.pi * alpha * gspin * (Eg - E1s) * G.imag
poles = lambda E, wt_: sig((wt_[None, 1:] / (zg[:, None] - E[None, 1:])).sum(1))
err = lambda a_, b_: np.max(abs(a_ / b_ - 1))
s_ae = poles(Eae, wae)

Hb, Sb, phib = build([0, 1], Nbig)[:3]
Eb, Cb = eigh(Hb, Sb); wb = (Cb.T @ phib)**2
dE, dw = abs(Eb[iref] - eref).max(), abs(wb[iref] / wae[iref] - 1).max()
assert dE < 1e-4 and dw < 1e-3        # reconstruction exact at reference energies

H, S, phi, beta, q, D, B = build([0, 1], N)
O = beta.T @ beta
seig = np.sort(1 + np.linalg.eigvals(q @ O).real)
assert seig[0] > 0
e = -q @ np.linalg.inv(np.eye(2) + O @ q)
Sinv = lambda v: v + beta @ (e @ (beta.T @ v))
assert abs(Sinv(np.eye(N)) - np.linalg.inv(S)).max() < 1e-10
A = np.linalg.solve(S, H)
assert abs(A - A.T).max() > 1e-4      # not symmetric in the plain product
Ef, Cf = eigh(H, S); wf = (Cf.T @ phi)**2
nlev = int(np.sum(Eae < 2.5))
dlev = abs(Ef[:nlev] - Eae[:nlev]).max()
assert dlev < 5e-3                    # no ghost level
s_us = poles(Ef, wf)
H1, S1, phi1 = build([0], N)[:3]
E1, C1 = eigh(H1, S1)
e2, e1 = err(s_us, s_ae), err(poles(E1, (C1.T @ phi1)**2), s_ae)
assert e2 < 0.05 and e1 > 2 * e2
e_start = err(poles(Ef, (Cf.T @ (S @ phi))**2), s_us)
E0, C0 = eigh(H)
e_noS = err(poles(E0, (C0.T @ phi)**2), s_us)
assert e_start > 0.02 and e_noS > 0.02

def lanczos(M, reorth):
    u = Sinv(phi); n2 = phi @ u
    t, u = phi / np.sqrt(n2), u / np.sqrt(n2)
    U, T, a, b = np.zeros((M, N)), np.zeros((M, N)), [], []
    tprev, bprev = np.zeros(N), 0.0
    for i in range(M):
        U[i], T[i] = u, t
        Hu = H @ u; a.append(u @ Hu)
        r = Hu - a[-1] * t - bprev * tprev
        if reorth:
            for _ in range(2):
                r = r - T[:i + 1].T @ (U[:i + 1] @ r)
        sr = Sinv(r); bn = np.sqrt(max(r @ sr, 0.0)); b.append(bn)
        if bn < 1e-9: break
        tprev, bprev, t, u = t, bn, r / bn, sr / bn
    return n2, np.array(a), np.array(b), U[:len(a)]

term = lambda z, a, b: (z - a - np.sqrt(z - a - 2 * b) * np.sqrt(z - a + 2 * b)) / (2 * b * b)
def fraction(z, a, b, M, close):
    g = term(z, a[M - 20:M].mean(), b[M - 20:M].mean()) if close else 0 * z
    for i in range(M - 1, -1, -1):
        g = 1 / (z - a[i] - b[i]**2 * g)
    return g
rho = 0.5 * (Ef[1] - Ef[0])
dz = rho * np.exp(2j * np.pi * (np.arange(64) + 0.5) / 64)
def s_cf(n2, a, b, M, close):
    occ = (fraction(Ef[0] + dz, a, b, M, close) * dz / (zg[:, None] - Ef[0] - dz)).mean(1)
    return sig(n2 * (fraction(zg, a, b, M, close) - occ))

chain = np.eye(400) + 0.5 * (np.eye(400, k=1) + np.eye(400, k=-1))
for z in (0.4 + 0.1j, 1.7 - 0.1j, -0.6 + 0.05j):
    assert abs(np.linalg.inv(z * np.eye(400) - chain)[0, 0] - term(z, 1.0, 0.5)) < 1e-10

n2, a, b, U = lanczos(1000, False)
tri = lambda M: np.diag(a[:M]) + np.diag(b[:M - 1], 1) + np.diag(b[:M - 1], -1)
assert abs(wf.sum() / n2 - 1) < 1e-10
assert abs(U[:20] @ S @ U[:20].T - np.eye(20)).max() < 1e-9
assert abs(U[:20] @ H @ U[:20].T - tri(20)).max() < 1e-7
for k in range(9):
    mu = np.sum(wf * Ef**k) / n2
    defect = mu - np.linalg.matrix_power(tri(4), k)[0, 0]
    target = np.prod(b[:4]**2) if k == 8 else 0.0
    assert abs(defect - target) < 1e-9 * np.sum(wf * abs(Ef)**k) / n2
assert target > 1e-6 * mu
n2r, ar, br, _ = lanczos(N, True)
Gdir = np.array([phi @ np.linalg.solve(z * S - H, phi) for z in zg[::22]])
assert abs(n2r * fraction(zg[::22], ar, br, len(ar), False) / Gdir - 1).max() < 1e-8
e_full = err(s_cf(n2r, ar, br, len(ar), False), s_us)
e_long = err(s_cf(n2, a, b, len(a), False), s_us)
loss = abs(U @ S @ U.T - np.eye(len(a))).max()
assert e_full < 1e-8 and e_long < 1e-4 and loss > 1e-2
am, bm = a[80:100].mean(), b[80:100].mean()
assert abs(am - 2 * bm) < 1.0 and abs((am + 2 * bm) / Ef[-1] - 1) < 0.05
c100, t100 = s_cf(n2, a, b, 100, True), s_cf(n2, a, b, 100, False)
assert err(c100, s_us) < 0.05 and err(c100, s_us) < err(t100, s_us) / 3
s_occ = sig(wf[0] / (zg - Ef[0]))

print(f"model: Z={Z}, Zi={Zi}, lambda={lam} bohr; shell {V0} Ry, R={Rs}, width={ws} bohr")
print(f"box L={L} bohr, rc={rc} bohr, gamma={gam} Ry, spin factor {gspin}, alpha={alpha:.8f}")
print(f"basis N={N}: cutoff {kn[N-1]**2:.2f} Ry; N={Nbig}: {kn[-1]**2:.1f} Ry; B-splines {nb-2}")
print(f"angular factor {ang:.6f}; AE TRK sum {trk:.7f} Ry bohr^2")
print(f"AE E_1s={E1s:.5f} Ry; p levels {Eae[0]:.5f}, {Eae[1]:.5f} Ry")
print(f"V_loc(0)={v_in(0.0):.4f} Ry; reference energies {eref[0]:.5f}, {eref[1]:.5f} Ry")
print(f"C_1={Cn[0]:.4f} Ry, C_2={Cn[1]:.4f} Ry")
print(f"q11,q12,q22 = {q[0,0]:.5f}, {q[0,1]:.5f}, {q[1,1]:.5f} (AE waves unit norm in rc)")
print(f"B12, B21 = {B[0,1]:.5f}, {B[1,0]:.5f} Ry")
print(f"D11,D12,D22 = {D[0,0]:.5f}, {D[0,1]:.5f}, {D[1,1]:.5f} Ry")
print(f"O11,O12,O22 = {O[0,0]:.4f}, {O[0,1]:.4f}, {O[1,1]:.4f}")
print(f"e11,e12,e22 = {e[0,0]:.5f}, {e[0,1]:.5f}, {e[1,1]:.5f}")
print(f"nontrivial eigenvalues of S: {seig[0]:.4f}, {seig[1]:.4f}")
print(f"dipoles m1,m2 = {mn[0]:.6f}, {mn[1]:.6f} bohr; part from r>rc {tail[0]:.1e}, {tail[1]:.1e}")
print(f"at references (N={Nbig}): max dE={dE:.1e} Ry, max rel weight error={dw:.1e}")
print(f"{nlev} levels below 2.5 Ry: max |E_US-E_AE|={dlev:.1e} Ry (N={N})")
print(f"<phi|phi>={phi@phi:.6e}, <phi|S^-1|phi>={n2:.6e} bohr^2")
print(f"sum of US weights {wf.sum():.6e}, AE weights {wae.sum():.6e} bohr^2")
print(f"occupied pole: E={Ef[0]:.5f} Ry, weight {wf[0]:.6e} bohr^2, contour radius {rho:.4f} Ry")
for i in (0, 1, 2, 3, 49, 99):
    print(f"a_{i}={a[i]:.5f} Ry, b_{i+1}={b[i]:.5f} Ry")
print(f"M=4: moment 8 = {mu:.6e} Ry^8, defect = {defect:.6e}, prod b^2 = {target:.6e}")
print(f"terminator (levels 80-99): a={am:.4f}, b={bm:.4f} Ry; edges {am-2*bm:.3f}, {am+2*bm:.3f} Ry")
print(f"highest generalized eigenvalue {Ef[-1]:.3f} Ry")
print("E/Ry  sigma/bohr^2: AE, US diag, CF M=100 terminated, truncated; removed occupied tail")
for i in (4, 14, 24, 34, 44):
    print(f"{Eg[i]:.2f}  {s_ae[i]:.6f} {s_us[i]:.6f} {c100[i]:.6f} {t100[i]:.6f} {s_occ[i]:.6f}")
print("max relative errors on 0.3-2.5 Ry:")
for M in (50, 100, 200):
    print(f" M={M} vs US diag: truncated {err(s_cf(n2,a,b,M,False),s_us):.2e}, "
          f"terminated {err(s_cf(n2,a,b,M,True),s_us):.2e}")
print(f" M={len(ar)} reorthogonalized {e_full:.1e}; M={len(a)} plain {e_long:.1e}")
print(f" loss of S-orthogonality in plain run {loss:.2f}")
print(f" US vs AE: two projectors {e2:.2e}, one projector {e1:.2e}")
print(f" cutoff effect N={N} vs {Nbig}: {err(s_us, poles(Eb, wb)):.2e}")
print(f" wrong start phi instead of S^-1 phi {e_start:.3f}; S ignored {e_noS:.3f}")
print(f"main: E=1.00 Ry, hw={Eg[14]-E1s:.4f} Ry = {(Eg[14]-E1s)*RY_EV:.2f} eV")
print(f"main: sigma CF={c100[14]:.6f} bohr^2 = {c100[14]*BOHR2_MB:.4f} Mb; AE {s_ae[14]*BOHR2_MB:.4f} Mb")
print("all assertions hold")
```

Output:

```
model: Z=8.0, Zi=1.0, lambda=0.5 bohr; shell 1.0 Ry, R=4.0, width=0.6 bohr
box L=200.0 bohr, rc=1.5 bohr, gamma=0.1 Ry, spin factor 2.0, alpha=0.00729735
basis N=500: cutoff 61.81 Ry; N=1000: 247.0 Ry; B-splines 426
angular factor 0.577350; AE TRK sum 1.0000000 Ry bohr^2
AE E_1s=-40.57097 Ry; p levels -0.97982, -0.14953 Ry
V_loc(0)=-5.1138 Ry; reference energies -0.97982, 1.48154 Ry
C_1=-11.8153 Ry, C_2=-14.6792 Ry
q11,q12,q22 = 0.22185, 0.27618, 0.35129 (AE waves unit norm in rc)
B12, B21 = -3.48426, -2.80448 Ry
D11,D12,D22 = -2.57322, -3.07509, -3.92497 Ry
O11,O12,O22 = 17.6759, -16.1818, 16.4010
e11,e12,e22 = -0.13904, -0.16916, -0.21248
nontrivial eigenvalues of S: 1.0689, 1.6759
dipoles m1,m2 = 0.073383, 0.098149 bohr; part from r>rc 1.6e-03, -1.5e-03
at references (N=1000): max dE=2.7e-08 Ry, max rel weight error=4.7e-06
101 levels below 2.5 Ry: max |E_US-E_AE|=9.9e-05 Ry (N=500)
<phi|phi>=2.008312e-02, <phi|S^-1|phi>=1.200240e-02 bohr^2
sum of US weights 1.200240e-02, AE weights 1.717521e-02 bohr^2
occupied pole: E=-0.97972 Ry, weight 3.920916e-03 bohr^2, contour radius 0.4151 Ry
a_0=5.57352 Ry, b_1=8.66749 Ry
a_1=23.80292 Ry, b_2=15.21937 Ry
a_2=30.11925 Ry, b_3=15.82599 Ry
a_3=30.74679 Ry, b_4=15.79404 Ry
a_49=30.59397 Ry, b_50=15.36388 Ry
a_99=29.71932 Ry, b_100=14.89045 Ry
M=4: moment 8 = 3.382677e+11 Ry^8, defect = 1.087198e+09, prod b^2 = 1.087198e+09
terminator (levels 80-99): a=29.9312, b=15.0008 Ry; edges -0.070, 59.933 Ry
highest generalized eigenvalue 61.754 Ry
E/Ry  sigma/bohr^2: AE, US diag, CF M=100 terminated, truncated; removed occupied tail
0.50  0.033862 0.033924 0.033871 0.033695 0.001343
1.00  0.020407 0.020423 0.020437 0.017341 0.000761
1.50  0.012698 0.012654 0.012613 0.011846 0.000491
2.00  0.013177 0.013063 0.013107 0.011648 0.000344
2.50  0.016660 0.016412 0.016402 0.023748 0.000256
max relative errors on 0.3-2.5 Ry:
 M=50 vs US diag: truncated 1.50e+00, terminated 5.94e-03
 M=100 vs US diag: truncated 4.47e-01, terminated 3.86e-03
 M=200 vs US diag: truncated 7.34e-02, terminated 7.35e-03
 M=500 reorthogonalized 4.4e-14; M=1000 plain 3.8e-14
 loss of S-orthogonality in plain run 0.39
 US vs AE: two projectors 1.49e-02, one projector 4.05e-01
 cutoff effect N=500 vs 1000: 2.47e-03
 wrong start phi instead of S^-1 phi 1.887; S ignored 0.217
main: E=1.00 Ry, hw=41.5710 Ry = 565.60 eV
main: sigma CF=0.020437 bohr^2 = 0.5723 Mb; AE 0.5714 Mb
all assertions hold
```
